# Zero-field mobility of a two-dimensional channel from equilibrium Monte Carlo: a program that tests the result

```python
"""Zero-field mobility of a nondegenerate 2D carrier gas by equilibrium Monte Carlo.

Result under test: mu = e D / kT, D = integral of C(t) = <vx(0) vx(t)>, and for
isotropic acoustic + optical deformation-potential scattering
    mu = (e/m) [(1-w) tau1 + w tau2],  w = (1+x) exp(-x),  x = hw/kT,
with tau1 (tau2) the lifetime below (above) the optical emission threshold hw.
Symbols: m mass, rho sheet mass density, s sound speed, XI acoustic potential,
D0 optical potential per length, hw optical phonon energy. SI units inside.
Planar vectors are stored as complex numbers x + i y.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
T = 300.0
kT = kB * T
m = 0.5 * sc.m_e
rho, s = 3e-6, 7e3
XI = 5.0 * e
D0 = 6e8 * e * 100.0
hw = 0.050 * e
omega = hw / hbar
ps, cm2 = 1e-12, 1e4


def rates(temp):
    """Acoustic, optical absorption and optical emission rates."""
    occupation = 1 / np.expm1(hw / (kB * temp))
    acoustic = XI**2 * kB * temp * m / (hbar**3 * rho * s**2)
    optical = D0**2 * m / (2 * hbar**2 * rho * omega)
    return acoustic, optical * occupation, optical * (occupation + 1)


def closed_mobility(temp):
    ac, ab, em = rates(temp)
    x = hw / (kB * temp)
    w = (1 + x) * np.exp(-x)
    return e / m * ((1 - w) / (ac + ab) + w / (ac + ab + em))


G_ac, G_ab, G_em = rates(T)
G0 = G_ac + G_ab + G_em
tau1, tau2 = 1 / (G_ac + G_ab), 1 / G0
x0 = hw / kT
w0 = (1 + x0) * np.exp(-x0)
mu_exact = closed_mobility(T)

# Acoustic rate with true phonon energies and Bose occupation, at E = kT.
k_th = np.sqrt(2 * m * kT) / hbar
phi = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
q_ab = 2 * (m * s / hbar - k_th * np.cos(phi))
q_abs = np.abs(q_ab)
bose = 1 / np.expm1(hbar * s * q_abs / kT)
factor = np.where(q_ab > 0, bose, bose + 1)
G_ac_inelastic = np.mean(XI**2 * m * q_abs * factor / (rho * s * hbar**2))
assert abs(G_ac_inelastic / G_ac - 1) < 0.02

# Optical absorption rate by counting final states in a periodic box.
box, half = 1e-6, 0.010 * e
idx = np.arange(-260, 261) * 2 * np.pi / box
E_box = hbar**2 * (idx[:, None]**2 + idx[None, :]**2) / (2 * m)
count = np.count_nonzero(np.abs(E_box - kT - hw) < half)
N_op = 1 / np.expm1(x0)
G_ab_count = (2 * np.pi / hbar) * D0**2 * hbar * N_op / (2 * rho * omega * box**2)
G_ab_count *= count / (2 * half)
assert abs(G_ab_count / G_ab - 1) < 0.02


def velocity(energy, angle):
    speed = np.sqrt(2 * energy / m)
    v = np.empty(energy.size, dtype=complex)
    v.real = speed * np.cos(angle)
    v.imag = speed * np.sin(angle)
    return v


def kinetic(v):
    return 0.5 * m * (v.real**2 + v.imag**2)


def simulate(rng, energy, steps, dt, accel=0.0):
    """Exact event-driven flights; returns velocities and positions every dt."""
    n = energy.size
    v = velocity(energy, 2 * np.pi * rng.random(n))
    r = np.zeros(n, dtype=complex)
    next_event = rng.standard_exponential(n) / G0
    V = np.empty((steps + 1, n), dtype=complex)
    R = np.empty((steps + 1, n), dtype=complex)
    V[0], R[0] = v, r
    for step in range(1, steps + 1):
        t_end = step * dt
        r += v * dt + 0.5 * accel * dt**2
        v += accel * dt
        hit = np.flatnonzero(next_event < t_end)
        while hit.size:
            # Go back to the collision, scatter, and fly on to t_end.
            event = next_event[hit]
            rest = t_end - event
            old = v[hit] - accel * rest
            E = kinetic(old)
            pick = rng.random(hit.size) * G0
            angle = 2 * np.pi * rng.random(hit.size)
            optical = pick >= G_ac
            down = pick >= G_ac + G_ab
            blocked = down & (E < hw)
            change = np.where(down, -hw, hw) * (optical & ~blocked)
            new = np.where(blocked, old, velocity(E + change, angle))
            # The field terms of the undone and the new flight cancel in r.
            r[hit] += (new - old) * rest
            v[hit] = new + accel * rest
            event = event + rng.standard_exponential(hit.size) / G0
            next_event[hit] = event
            hit = hit[event < t_end]
        V[step], R[step] = v, r
    return V, R


def mean_se(samples):
    samples = np.asarray(samples)
    return samples.mean(axis=0), samples.std(axis=0, ddof=1) / np.sqrt(len(samples))


# Equilibrium ensemble: velocity autocorrelation and mean-square displacement.
dt, steps, lags, n_batch, n_part = 0.010 * ps, 300, 100, 12, 6000
origins = range(0, steps - lags + 1, 20)
msd_lags = np.array([10, 20, 60, 100])
C_batches, msd_batches = [], []
residue_error = 0.0
for batch in range(n_batch):
    rng = np.random.default_rng([11, batch])
    start = kT * rng.standard_exponential(n_part)
    V, R = simulate(rng, start, steps, dt)
    jump = (kinetic(V[-1]) - kinetic(V[0])) / hw
    residue_error = max(residue_error, np.max(np.abs(jump - np.round(jump))))
    V, R = V.view(float), R.view(float)
    C = np.zeros(lags + 1)
    msd = np.zeros(msd_lags.size)
    for o in origins:
        C += np.einsum('ti,i->t', V[o:o + lags + 1], V[o])
        msd += np.sum((R[o + msd_lags] - R[o])**2, axis=1)
    norm = len(origins) * V.shape[1]
    C_batches.append(C / norm)
    msd_batches.append(msd / norm)
del V, R
C_batches, msd_batches = np.array(C_batches), np.array(msd_batches)
assert residue_error < 1e-8

t = np.arange(lags + 1) * dt
t_msd = msd_lags * dt
C_theory = kT / m * ((1 - w0) * np.exp(-t / tau1) + w0 * np.exp(-t / tau2))
C_mean, C_se = mean_se(C_batches)
show = [0, 5, 10, 20]
for i in show:
    assert abs(C_mean[i] - C_theory[i]) < 5 * C_se[i] + 0.001 * C_theory[0]

mu_gk, se_gk = mean_se(e / kT * trapezoid(C_batches, dx=dt, axis=1))
slope = (msd_batches[:, 3] - msd_batches[:, 2]) / (2 * (t_msd[3] - t_msd[2]))
mu_msd, se_msd = mean_se(e / kT * slope)
# The extra 0.3 % covers the trapezoid rule and the finite time window.
assert se_gk < 0.015 * mu_exact and se_msd < 0.02 * mu_exact
assert abs(mu_gk - mu_exact) < 5 * se_gk + 0.003 * mu_exact
assert abs(mu_msd - mu_exact) < 5 * se_msd + 0.003 * mu_exact
assert abs(mu_gk - mu_msd) < 5 * np.hypot(se_gk, se_msd) + 0.003 * mu_exact

# Displacement against the double time integral of the correlation.
msd_mean, msd_se = mean_se(msd_batches)
for i in (0, 1, 3):
    fine = np.linspace(0, t_msd[i], 4001)
    C_fine = kT / m * ((1 - w0) * np.exp(-fine / tau1) + w0 * np.exp(-fine / tau2))
    target = 2 * trapezoid((t_msd[i] - fine) * C_fine, fine)
    assert abs(msd_mean[i] - target) < 5 * msd_se[i] + 0.001 * target
intercept = -2 * kT / m * ((1 - w0) * tau1**2 + w0 * tau2**2)
mu_naive = e / kT * msd_mean[3] / (2 * t_msd[3])
assert mu_naive < mu_msd

# Separate ladders: all carriers start on the lowest rung and equilibrate.
ladder_rows = []
for number, residue in enumerate((0.1, 0.9)):
    rng = np.random.default_rng([23, number])
    n = 20000
    V, R = simulate(rng, np.full(n, residue * hw), 4, 1.0 * ps)
    upper = np.mean(kinetic(V[-1]) >= hw)
    p_up = np.exp(-x0)
    assert abs(upper - p_up) < 5 * np.sqrt(p_up * (1 - p_up) / n)
    far = np.abs(R[4] - R[1])**2
    near = np.abs(R[2] - R[1])**2
    mu_l, se_l = mean_se(e / kT * (far - near) / (4 * 2.0 * ps))
    rung = np.arange(60)
    pop = np.exp(-rung * x0) * (1 - np.exp(-x0))
    life = np.where(rung == 0, tau1, tau2)
    mu_ladder = e / (m * kT) * np.sum(pop * (residue + rung) * hw * life)
    assert abs(mu_l - mu_ladder) < 5 * se_l + 0.003 * mu_ladder
    ladder_rows.append((residue, mu_l, se_l, mu_ladder, upper))
assert ladder_rows[1][1] > 2 * ladder_rows[0][1]

# Independent drift response: opposite fields with common random numbers.
F, t_drift, n_pair = 1e5, 0.8 * ps, 20000
paired, single = [], []
for chunk in range(8):
    runs = []
    for sign in (1, -1):
        rng = np.random.default_rng([37, chunk])
        start = kT * rng.standard_exponential(n_pair)
        V, R = simulate(rng, start, 2, t_drift, sign * e * F / m)
        runs.append((R[2].real - R[1].real) / t_drift)
    paired.append((runs[0] - runs[1]) / (2 * F))
    single.append(runs[0] / F)
mu_drift, se_drift = mean_se(np.concatenate(paired))
se_independent = mean_se(np.concatenate(single))[1] / np.sqrt(2)
work = e * F * mu_drift * F * 2 * t_drift
assert se_drift < 0.03 * mu_exact and se_drift < se_independent
assert work < 0.05 * kT
# The extra 1 % allows for the remaining nonlinearity in the field.
assert abs(mu_drift - mu_gk) < 5 * np.hypot(se_drift, se_gk) + 0.01 * mu_gk

# Energy averages for the effects left out of the model.
dE = hw / 100
E = (np.arange(1200) + 0.5) * dE
above = E >= hw
boltz = np.exp(-E / kT)
G_E = G_ac + G_ab + G_em * above


def mobility_with(extra):
    return e / m * np.sum(E * boltz / (G_E + extra)) / np.sum(boltz) / kT


assert abs(mobility_with(0.0) / mu_exact - 1) < 1e-3


def degenerate(density):
    """Einstein factor eD/(mu kT) and mobility; spin 2, valleys 2."""
    n_q = 4 * m * kT / (2 * np.pi * hbar**2)
    eta = np.log(np.expm1(density / n_q))

    def empty(energy):
        return 1 / (1 + np.exp(eta - energy / kT))

    f = 1 / (1 + np.exp(E / kT - eta))
    G = G_ac + (G_ab * empty(E + hw) + G_em * above * empty(E - hw)) / empty(E)
    mu = e / m * np.sum(E / G * f * empty(E)) / kT / np.sum(f)
    step = 1e-4
    dn = n_q * (np.logaddexp(0, eta + step) - np.logaddexp(0, eta - step)) / (2 * step)
    factor_formula = (1 + np.exp(-eta)) * np.log1p(np.exp(eta))
    assert abs(density / dn / factor_formula - 1) < 1e-5
    return factor_formula, mu


assert abs(degenerate(1e12)[1] / mu_exact - 1) < 2e-3
deg12, deg13 = degenerate(1e16), degenerate(1e17)

k = np.sqrt(2 * m * E)[:, None] / hbar
theta = ((np.arange(200) + 0.5) * 2 * np.pi / 200)[None, :]
golden = m / hbar**3
# Born and Boltzmann estimate, outside its range here: the mobility it gives implies
# a lifetime near 5 fs and a broadening above 100 meV, far above kT.
n_imp, n_car, eps_r = 1e16, 1e16, 2.5
q_screen = e**2 * n_car / (2 * eps0 * eps_r * kT)
q = 2 * k * np.sin(theta / 2)
V_imp = e**2 / (2 * eps0 * eps_r * (q + q_screen))
G_imp = golden * n_imp * np.mean(V_imp**2 * (1 - np.cos(theta)), axis=1)
mu_imp = mobility_with(G_imp)

# Relaxation-time shortcut: assumes equal lifetimes before and after a 60 meV exchange.
# It understates the effect: the linearized Boltzmann equation with the same coupling
# gives about 167 cm2/Vs, itself rough because the broadening after absorption exceeds kT.
hw_so, eps_s, eps_i, z = 0.060 * e, 3.9, 3.0, 0.5e-9
strength = e**2 * hw_so / (2 * eps0) * (1 / (eps_i + 1) - 1 / (eps_s + 1))
N_so = 1 / np.expm1(hw_so / kT)
G_so = np.zeros(E.size)
for sign, occ in ((1, N_so), (-1, N_so + 1)):
    E_f = E + sign * hw_so
    k_f = np.sqrt(2 * m * np.maximum(E_f, 0))[:, None] / hbar
    q = np.sqrt(k**2 + k_f**2 - 2 * k * k_f * np.cos(theta))
    loss = np.exp(-2 * q * z) / q * (1 - k_f / k * np.cos(theta))
    G_so += golden * strength * occ * np.mean(loss, axis=1) * (E_f > 0)
assert np.all(G_E + G_so > 0)
mu_so = mobility_with(G_so)

alpha = 0.5 / e
dos = 1 + 2 * alpha * E
G_np = (G_ac * dos + G_ab * (1 + 2 * alpha * (E + hw))
        + G_em * above * (1 + 2 * alpha * (E - hw)))
vx2 = E * (1 + alpha * E) / (m * dos**2)
mu_np = e / kT * np.sum(vx2 * dos * boltz / G_np) / np.sum(dos * boltz)


def upper_fraction(gap):
    """Six upper valleys of mass 0.6 m_e against two lower valleys."""
    ratio = 6 * 0.6 * sc.m_e / (2 * m) * np.exp(-gap * e / kT)
    return ratio / (1 + ratio)


print(f"inputs: T = {T:.0f} K, m = {m/sc.m_e:.2f} m_e, hw = {hw/e*1e3:.0f} meV")
print(f"rho = {rho:.1e} kg/m2, s = {s/1e3:.1f} km/s")
print(f"XI = {XI/e:.1f} eV, D0 = {D0/e/100:.1e} eV/cm")
print(f"kT = {kT/e*1e3:.3f} meV, hw/kT = {x0:.4f}, N = {N_op:.4f}")
print(f"acoustic rate = {G_ac*ps:.3f} /ps")
print(f"acoustic rate, inelastic, at E=kT = {G_ac_inelastic*ps:.3f} /ps")
print(f"absorption rate = {G_ab*ps:.3f} /ps, by counting = {G_ab_count*ps:.3f} /ps")
print(f"emission rate above threshold = {G_em*ps:.3f} /ps")
print(f"candidate rate = {G0*ps:.3f} /ps")
print(f"tau1 = {tau1/ps:.4f} ps, tau2 = {tau2/ps:.4f} ps, w = {w0:.4f}")
print(f"MC: {n_batch} batches x {n_part} carriers, {steps*dt/ps:.1f} ps each")
print(f"sampling step = {dt/ps*1e3:.0f} fs, window = {t[-1]/ps:.1f} ps")
print(f"time origins per run = {len(origins)}")
for i in show:
    print(f"C({t[i]/ps*1e3:.0f} fs) MC = {C_mean[i]*1e-6:.1f} +- {C_se[i]*1e-6:.1f}, "
          f"formula {C_theory[i]*1e-6:.1f} nm2/ps2")
for i in (10, 20, 50, 100):
    part = e / kT * trapezoid(C_mean[:i + 1], dx=dt)
    print(f"running mobility to {t[i]/ps:.1f} ps = {part*cm2:.1f} cm2/Vs")
print(f"mu Green-Kubo = {mu_gk*cm2:.1f} +- {se_gk*cm2:.1f} cm2/Vs")
print(f"mu MSD slope {t_msd[2]/ps:.1f}-{t_msd[3]/ps:.1f} ps = "
      f"{mu_msd*cm2:.1f} +- {se_msd*cm2:.1f} cm2/Vs")
print(f"mu closed formula = {mu_exact*cm2:.1f} cm2/Vs")
print(f"D Green-Kubo = {mu_gk*kT/e*1e4:.3f} cm2/s")
print(f"MSD(1 ps) per axis = {msd_mean[3]*1e18:.1f} nm2")
print(f"MSD intercept, formula = {intercept*1e18:.1f} nm2")
print(f"mu from MSD/(2t) at 1 ps = {mu_naive*cm2:.1f} cm2/Vs")
print(f"largest ladder residue change = {residue_error:.1e} hw")
for residue, mu_l, se_l, mu_ladder, upper in ladder_rows:
    print(f"ladder {residue:.1f} hw: mu = {mu_l*cm2:.1f} +- {se_l*cm2:.1f}, "
          f"formula {mu_ladder*cm2:.1f} cm2/Vs")
    print(f"  fraction above hw = {upper:.4f}, Boltzmann {np.exp(-x0):.4f}")
print(f"drift test: F = {F/1e5:.1f} kV/cm, {len(paired)*n_pair} pairs")
print(f"drift window = {t_drift/ps:.1f}-{2*t_drift/ps:.1f} ps")
print(f"mu drift = {mu_drift*cm2:.1f} +- {se_drift*cm2:.1f} cm2/Vs")
print(f"error with independent runs = {se_independent*cm2:.1f} cm2/Vs")
print(f"field work per carrier = {work/e*1e3:.2f} meV")
for label, values in (("1e12", deg12), ("1e13", deg13)):
    print(f"n = {label} cm-2: eD/(mu kT) = {values[0]:.3f}, "
          f"mu = {values[1]*cm2:.1f} cm2/Vs")
print(f"impurities {n_imp/1e4:.0e}, carriers {n_car/1e4:.0e} cm-2, eps {eps_r:.1f}")
print(f"  mu with impurities (Born estimate, out of range) = {mu_imp*cm2:.1f} cm2/Vs")
print(f"remote phonon {hw_so/e*1e3:.0f} meV, eps {eps_s:.1f}/{eps_i:.1f}, "
      f"distance {z*1e9:.1f} nm")
print(f"  mu with remote phonon (shortcut, too high) = {mu_so*cm2:.1f} cm2/Vs")
print(f"mu nonparabolic, alpha {alpha*e:.1f} /eV = {mu_np*cm2:.1f} cm2/Vs")
print(f"upper valleys (6, 0.6 m_e) at 0.1 eV: {100*upper_fraction(0.1):.2f} %")
print(f"upper valleys (6, 0.6 m_e) at 0.2 eV: {100*upper_fraction(0.2):.2f} %")
print(f"largest acoustic quantum at E=kT = {hbar*s*q_abs.max()/e*1e3:.2f} meV")
print(f"mu at 400 K = {closed_mobility(400.0)*cm2:.1f} cm2/Vs")
print("checks complete")
```

Printed output:

```
inputs: T = 300 K, m = 0.50 m_e, hw = 50 meV
rho = 3.0e-06 kg/m2, s = 7.0 km/s
XI = 5.0 eV, D0 = 6.0e+08 eV/cm
kT = 25.852 meV, hw/kT = 1.9341, N = 0.1690
acoustic rate = 7.022 /ps
acoustic rate, inelastic, at E=kT = 6.997 /ps
absorption rate = 1.403 /ps, by counting = 1.404 /ps
emission rate above threshold = 9.707 /ps
candidate rate = 18.132 /ps
tau1 = 0.1187 ps, tau2 = 0.0551 ps, w = 0.4241
MC: 12 batches x 6000 carriers, 3.0 ps each
sampling step = 10 fs, window = 1.0 ps
time origins per run = 11
C(0 fs) MC = 9116.5 +- 24.1, formula 9093.8 nm2/ps2
C(50 fs) MC = 5014.9 +- 13.6, formula 4994.2 nm2/ps2
C(100 fs) MC = 2899.9 +- 8.4, formula 2884.2 nm2/ps2
C(200 fs) MC = 1082.9 +- 11.2, formula 1073.7 nm2/ps2
running mobility to 0.1 ps = 206.8 cm2/Vs
running mobility to 0.2 ps = 277.6 cm2/Vs
running mobility to 0.5 ps = 322.3 cm2/Vs
running mobility to 1.0 ps = 327.2 cm2/Vs
mu Green-Kubo = 327.2 +- 1.2 cm2/Vs
mu MSD slope 0.6-1.0 ps = 324.7 +- 1.0 cm2/Vs
mu closed formula = 322.7 cm2/Vs
D Green-Kubo = 8.458 cm2/s
MSD(1 ps) per axis = 1507.0 nm2
MSD intercept, formula = -171.0 nm2
mu from MSD/(2t) at 1 ps = 291.5 cm2/Vs
largest ladder residue change = 7.1e-15 hw
ladder 0.1 hw: mu = 138.9 +- 1.4, formula 137.9 cm2/Vs
  fraction above hw = 0.1422, Boltzmann 0.1446
ladder 0.9 hw: mu = 730.0 +- 6.8, formula 733.9 cm2/Vs
  fraction above hw = 0.1454, Boltzmann 0.1446
drift test: F = 1.0 kV/cm, 160000 pairs
drift window = 0.8-1.6 ps
mu drift = 319.5 +- 1.9 cm2/Vs
error with independent runs = 7.5 cm2/Vs
field work per carrier = 0.51 meV
n = 1e12 cm-2: eD/(mu kT) = 1.047, mu = 319.6 cm2/Vs
n = 1e13 cm-2: eD/(mu kT) = 1.533, mu = 294.7 cm2/Vs
impurities 1e+12, carriers 1e+12 cm-2, eps 2.5
  mu with impurities (Born estimate, out of range) = 18.0 cm2/Vs
remote phonon 60 meV, eps 3.9/3.0, distance 0.5 nm
  mu with remote phonon (shortcut, too high) = 262.8 cm2/Vs
mu nonparabolic, alpha 0.5 /eV = 296.0 cm2/Vs
upper valleys (6, 0.6 m_e) at 0.1 eV: 7.00 %
upper valleys (6, 0.6 m_e) at 0.2 eV: 0.16 %
largest acoustic quantum at E=kT = 5.65 meV
mu at 400 K = 214.5 cm2/Vs
checks complete
```
